# A straight 1/L plot does not establish the dilute defect limit: a numerical check

```python
# Result under test: a straight plot of supercell energy against 1/L does not
# prove convergence. Finite-size energy of a charged defect, L = V**(1/3):
#   charge : -ke q^2 xi/(2 eps L) + 2 pi ke q Q/(3 eps V), xi depends on shape
#   elastic: P^2 h/(2 V) + d/L^5 + ... at fixed cell, h depends on shape
#            if the crystal is elastically anisotropic
#   level  : exponential in L for a deep level; 1/L^2 for a band carrier at a
#            fixed fractional k-point away from the band edge
# q charge number, eps dielectric constant, Q second radial moment of charge,
# P elastic dipole, V cell volume. Energies in eV, lengths in angstrom.
# The host is a simple cubic lattice; "edge" counts host spacings along the
# conventional cube of an sc, bcc or fcc supercell.
import itertools
import numpy as np
from scipy import constants as sc
from scipy.optimize import brentq
from scipy.special import erfc, gamma, gammaincc

pi = np.pi
ke = sc.e / (4 * pi * sc.epsilon_0) * 1e10
a, q, eps, sigma = 3.0, 2, 10.0, 1.2
k1, k2, force = 2.0, 0.5, 1.5
hop, U = 1.0, -6.0
P = 2 * force * a
C11, C12, C44 = (k1 + 2 * k2) / a, k2 / a, k2 / a
SHAPES = ("sc", "bcc", "fcc")
CUBE = {"sc": np.eye(3),
        "bcc": 0.5 * np.array([[-1, 1, 1], [1, -1, 1], [1, 1, -1]]),
        "fcc": 0.5 * np.array([[0, 1, 1], [1, 0, 1], [1, 1, 0]])}
HALF_SITES = {"sc": [(0, 0, 0)], "bcc": [(0, 0, 0), (1, 1, 1)],
              "fcc": [(0, 0, 0), (0, 1, 1), (1, 0, 1), (1, 1, 0)]}


def volume(cell):
    return abs(np.linalg.det(cell))


def unit_cell(shape):
    return CUBE[shape] / volume(CUBE[shape]) ** (1 / 3)


def reciprocal(cell):
    return 2 * pi * np.linalg.inv(cell).T


def points(basis, radius):
    """Nonzero lattice vectors within a radius, and their lengths."""
    m = np.ceil(radius * np.linalg.norm(np.linalg.inv(basis), axis=0))
    axes = [np.arange(-int(j), int(j) + 1) for j in m]
    n = np.stack(np.meshgrid(*axes, indexing="ij"), -1).reshape(-1, 3)
    v = n @ basis
    r = np.linalg.norm(v, axis=1)
    keep = (r > 1e-9) & (r < radius)
    return v[keep], r[keep]


# ---------- electrostatics ----------
def madelung(shape, s=0.3):
    cell = unit_cell(shape)
    R = points(cell, 12 * s)[1]
    G = points(reciprocal(cell), 6.5 / s)[1]
    return -(np.sum(erfc(R / (2 * s)) / R)
             + 4 * pi * np.sum(np.exp(-(s * G) ** 2) / G ** 2)
             - 1 / (s * np.sqrt(pi)) - 4 * pi * s ** 2)


def madelung_damped(shape, mu=0.04):
    """Direct sum with Gaussian damping, extrapolated to no damping."""
    R = points(unit_cell(shape), np.sqrt(34 / mu))[1]
    x = [2 * pi / m - np.sum(np.exp(-m * R ** 2) / R) for m in (mu, 2 * mu)]
    return 2 * x[0] - x[1]


def charge_shift(shape, edge):
    """Periodic minus isolated energy of a Gaussian charge in a dielectric."""
    cell = a * edge * CUBE[shape]
    G = points(reciprocal(cell), 6.2 / sigma)[1]
    periodic = 4 * pi / volume(cell) * np.sum(np.exp(-(sigma * G) ** 2) / G**2)
    return ke * q**2 / (2 * eps) * (periodic - 1 / (sigma * np.sqrt(pi)))


xi = {s: madelung(s) for s in SHAPES}
for s in SHAPES:
    assert abs(xi[s] - madelung_damped(s)) < 5e-4
Q = 3 * sigma**2 * q
quad = 2 * pi * ke * q * Q / (3 * eps)
slope = {s: -ke * q**2 * xi[s] / (2 * eps) for s in SHAPES}


# ---------- elasticity ----------
def host_waves(shape, edge):
    """Supercell reciprocal vectors inside one host zone, zero first."""
    h = np.indices((edge, edge, edge)).reshape(3, -1).T
    if shape == "bcc":
        h = h[h.sum(axis=1) % 2 == 0]
    if shape == "fcc":
        h = h[(h[:, 0] % 2 == h[:, 1] % 2) & (h[:, 1] % 2 == h[:, 2] % 2)]
    return 2 * pi * h / edge


BONDS = [np.array(r) for r in itertools.product((-1, 0, 1), repeat=3)
         if 1 <= sum(c * c for c in r) <= 2]


def bond_matrix(r):
    r2 = r @ r
    return (k1 if r2 == 1 else k2) * np.outer(r, r) / r2


def elastic_energy(shape, edge):
    waves = host_waves(shape, edge)
    w = waves[1:]
    D = np.zeros((len(w), 3, 3))
    for r in BONDS:
        D += (1 - np.cos(w @ r))[:, None, None] * bond_matrix(r)
    g = 2 * force * np.sin(w)
    u = np.linalg.solve(D, g[:, :, None])[:, :, 0]
    return -0.5 * np.sum(g * u) / len(waves)


def real_space_elastic(edge):
    """Relax all atoms of a cube holding one, two or four defects."""
    n = edge**3

    def index(r):
        x, y, z = np.asarray(r) % edge
        return int((x * edge + y) * edge + z)
    K = np.kron(np.ones((n, n)) / n, np.eye(3))  # fixes free translation only
    for site in itertools.product(range(edge), repeat=3):
        i = 3 * index(site)
        for r in BONDS:
            j = 3 * index(np.array(site) + r)
            K[i:i+3, i:i+3] += bond_matrix(r)
            K[i:i+3, j:j+3] -= bond_matrix(r)
    result = {}
    for s in SHAPES:
        F = np.zeros(3 * n)
        for half in HALF_SITES[s]:
            centre = np.array(half) * (edge // 2)
            for axis in range(3):
                for sign in (-1, 1):
                    step = sign * np.eye(3, dtype=int)[axis]
                    F[3 * index(centre + step) + axis] += sign * force
        result[s] = -0.5 * F @ np.linalg.solve(K, F) / len(HALF_SITES[s])
    return result


direct = real_space_elastic(6)
for s in SHAPES:
    assert abs(direct[s] - elastic_energy(s, 6)) < 1e-9


def compliance(n, c11, c12, c44):
    M = (c12 + c44) * n[:, :, None] * n[:, None, :]
    for i in range(3):
        M[:, i, i] = c11 * n[:, i]**2 + c44 * (1 - n[:, i]**2)
    return np.sum(n * np.linalg.solve(M, n[:, :, None])[:, :, 0], axis=1)


def shape_compliance(shape, *C, s=0.05):
    """Continuum coefficient h: infinite-crystal integral minus lattice sum.

    The cutoff exp(-y)(1 + y + y^2/2 + y^3/6), y = (s G)^2, differs from one
    only at order G^8, so long-range elastic tails are left undisturbed.
    """
    z, wz = np.polynomial.legendre.leggauss(32)
    phi = 2 * pi * np.arange(64) / 64
    Z, F = np.meshgrid(z, phi, indexing="ij")
    root = np.sqrt(1 - Z**2)
    n = np.stack([root * np.cos(F), root * np.sin(F), Z], -1).reshape(-1, 3)
    mean = np.sum(np.repeat(wz, 64) * compliance(n, *C)) / 128
    m = np.arange(4)
    cutoff_integral = 2 * pi * np.sum(gamma(m + 1.5) / gamma(m + 1)) / s**3
    v, G = points(reciprocal(unit_cell(shape)), 6.8 / s)
    total = np.sum(gammaincc(4, (s * G)**2) * compliance(v / G[:, None], *C))
    return cutoff_integral / (2 * pi)**3 * mean - total


# lattice energies of large cells, fitted with 1, L^-3, L^-5 and L^-7
LARGE = {"sc": (20, 24, 32, 40), "bcc": (24, 32, 40, 48),
         "fcc": (32, 40, 48, 56)}
h, elastic_coef, elastic_next, elastic_inf = {}, {}, {}, {}
for s in SHAPES:
    h[s] = shape_compliance(s, C11, C12, C44)
    assert abs(shape_compliance(s, 3.0, 1.0, 1.0) - 1 / 3) < 1e-5
    size = np.array([n * volume(CUBE[s])**(1 / 3) for n in LARGE[s]])
    ref = size[0]
    A = np.stack([(ref / size)**p for p in (0, 3, 5, 7)], axis=1)
    fit = np.linalg.solve(A, np.array([elastic_energy(s, n)
                                       for n in LARGE[s]]))
    elastic_inf[s] = fit[0]
    elastic_coef[s] = fit[1] * (a * ref)**3
    elastic_next[s] = fit[2] * (a * ref)**5
    assert abs(elastic_coef[s] / (P**2 * h[s] / 2) - 1) < 0.01
assert max(elastic_inf.values()) - min(elastic_inf.values()) < 1e-6
assert max(h.values()) / min(h.values()) > 1.1


# ---------- defect level and band carrier ----------
def level(shape, edge, frac=(0, 0, 0)):
    shift = np.array(frac) @ reciprocal(edge * CUBE[shape])
    band = -2 * hop * np.cos(host_waves(shape, edge) + shift).sum(axis=1)
    return brentq(lambda E: 1 - U * np.mean(1 / (E - band)),
                  -6 * hop + U - 1, -6 * hop - 1e-9, xtol=1e-13, rtol=1e-14)


def diagonalized(edge, site_energy, frac):
    step = np.roll(np.eye(edge), 1, axis=1) * np.exp(2j * pi * frac / edge)
    T, one = -hop * (step + step.conj().T), np.eye(edge)
    H = (np.kron(np.kron(T, one), one) + np.kron(np.kron(one, T), one)
         + np.kron(np.kron(one, one), T))
    H[0, 0] += site_energy
    return np.linalg.eigvalsh(H)[0]


for f in (0, 0.5):
    assert abs(diagonalized(4, U, f) - level("sc", 4, (f, f, f))) < 1e-9
level_inf = level("sc", 40)
kappa = np.arccosh(-level_inf / (2 * hop) - 2)
tail = [abs(level("sc", n) - level_inf) * n for n in (10, 14)]
kappa_num = np.log(tail[0] / tail[1]) / 4
assert abs(kappa_num / kappa - 1) < 0.03
carrier = [diagonalized(n, 0, 0.25) + 6 * hop for n in (4, 8)]
mass = sc.hbar**2 / (2 * hop * sc.e * (a * 1e-10)**2) / sc.m_e
for n, e in zip((4, 8), carrier):
    k_squared = 3 * (2 * pi * 0.25 / (n * a * 1e-10))**2
    parabola = sc.hbar**2 * k_squared / (2 * mass * sc.m_e) / sc.e
    assert abs(e / parabola - 1) < 0.02  # quartic band term left out
power = np.log2(carrier[0] / carrier[1])

# ---------- supercells, energies relative to the isolated defect ----------
CELLS = ([("sc", n) for n in (5, 6, 7, 8, 9)] +
         [("bcc", n) for n in (8, 10, 12, 14)] +
         [("fcc", n) for n in (8, 10, 12, 14)])
MESH = list(itertools.product((0, 0.5), repeat=3))
L, parts, energy = {}, {}, {}
for c in CELLS:
    s, n = c
    V = a**3 * n**3 * volume(CUBE[s])
    L[c] = V**(1 / 3)
    dq = charge_shift(s, n)
    assert abs(dq - slope[s] / L[c] - quad / V) < 1e-6
    de = elastic_energy(s, n) - elastic_inf[s]
    dg = level(s, n) - level_inf
    dm = np.mean([level(s, n, f) for f in MESH]) - level_inf
    assert abs(dm) < 0.2 * abs(dg)
    parts[c] = (dq, de, dg, dm)
    energy[c] = (dq + de + dg, dq + de + dm)


def line(x, y):
    b, c0 = np.polyfit(x, y, 1)
    res = y - b * x - c0
    return c0, b, 1 - np.sum(res**2) / np.sum((y - y.mean())**2), res


# two-cell intercept error from the hidden 1/V and 1/L^5 terms
pair = (12, 16)
x1, x2 = (1 / (a * n) for n in pair)
pair_energy = [charge_shift("sc", n) + elastic_energy("sc", n)
               - elastic_inf["sc"] for n in pair]
err_num = line(np.array([x1, x2]), np.array(pair_energy))[0]
err_lead = -(quad + P**2 * h["sc"] / 2) * x1 * x2 * (x1 + x2)
err_formula = err_lead - (elastic_next["sc"] * x1 * x2 * (x1 + x2)
                          * (x1**2 + x2**2))
assert abs(err_num / err_formula - 1) < 0.05  # 1/L^7 elastic term left out

# two-cell error from mixed shapes, charge term alone, two length labels
mix = [("sc", 5), ("fcc", 14)]
mixed_error = {}
for label in ("V^(1/3)", "nearest image"):
    xs, ys, ms = [], [], []
    for c in mix:
        near = a * c[1] * np.linalg.norm(CUBE[c[0]][0])
        length = L[c] if label == "V^(1/3)" else near
        xs.append(1 / length)
        ys.append(parts[c][0] - quad / L[c]**3)
        ms.append(slope[c[0]] * length / L[c])
    got = line(np.array(xs), np.array(ys))[0]
    want = xs[0] * xs[1] * (ms[0] - ms[1]) / (xs[1] - xs[0])
    assert abs(got - want) < 1e-6
    mixed_error[label] = got

# all four-cell sets that mix shapes or samplings
total, straight = 0, []
for cells in itertools.combinations(CELLS, 4):
    lengths = np.array([L[c] for c in cells])
    if lengths.max() / lengths.min() < 1.5:
        continue
    for samp in itertools.product((0, 1), repeat=4):
        if len({c[0] for c in cells}) == 1 and len(set(samp)) == 1:
            continue
        total += 1
        y = np.array([energy[c][k] for c, k in zip(cells, samp)])
        c0, b, r2, res = line(1 / lengths, y)
        if r2 >= 0.999:
            straight.append((c0, b, r2, np.abs(res).max(), cells, samp))
worst = max(straight, key=lambda item: abs(item[0]))
assert abs(worst[0]) > 0.03
assert min(abs(worst[1] / slope[s] - 1) for s in SHAPES) > 0.03

# remedy: one shape, k mesh, known 1/L term removed, rest in 1/V and 1/L^5
naive, one_power, cured = {}, {}, {}
for s in SHAPES:
    family = [c for c in CELLS if c[0] == s]
    x = np.array([1 / L[c] for c in family])
    y = np.array([energy[c][1] for c in family])
    naive[s] = line(x, y)
    rest = y - slope[s] * x
    one_power[s] = line(x**3, rest)[0]
    t = x / x.max()
    design = np.stack([t**0, t**3, t**5], axis=1)
    cured[s] = np.linalg.lstsq(design, rest, rcond=None)[0][0]
    assert abs(cured[s]) < 0.005
    assert abs(cured[s]) < abs(naive[s][0])

# ---------- output ----------
print(f"host spacing {a} A, charge +{q} e, dielectric constant {eps}")
print(f"Gaussian width {sigma} A, Q = {Q:.3f} e A^2")
print(f"springs k1 {k1}, k2 {k2} eV/A^2; force {force} eV/A; P {P} eV")
print(f"C11 {C11:.4f}, C12 {C12:.4f}, C44 {C44:.4f} eV/A^3")
print(f"hopping {hop} eV, site potential {U} eV, mass {mass:.3f} m_e")
for s in SHAPES:
    near = np.linalg.norm(unit_cell(s)[0])
    print(f"{s}: xi {xi[s]:.5f} (L), {xi[s]*near:.5f} (nearest image)")
    print(f"{s}: slope {slope[s]:.4f} eV A, h {h[s]:.4f} A^3/eV, "
          f"P^2h/2 {P**2*h[s]/2:.2f} eV A^3")
    print(f"{s}: lattice fit 1/V {elastic_coef[s]:.2f} eV A^3, "
          f"1/L^5 {elastic_next[s]:.0f} eV A^5")
print(f"charge 1/V coefficient {quad:.2f} eV A^3")
print(f"isolated level {level_inf:.5f} eV, band edge {-6*hop:.1f} eV")
print(f"decay kappa*a: formula {kappa:.4f}, from levels {kappa_num:.4f}")
print(f"band carrier shift: edge 4 {carrier[0]:.4f}, edge 8 "
      f"{carrier[1]:.4f} eV; power {power:.3f}")
print("cell: L (A); charge, elastic, level Gamma, level mesh (eV)")
for c in CELLS:
    p = parts[c]
    print(f"{c[0]} {c[1]}: {L[c]:.3f}; {p[0]:.4f}, {p[1]:.4f}, "
          f"{p[2]:.1e}, {p[3]:.1e}")
print(f"sc 12 and 16, charge + elastic: intercept error "
      f"{1000*err_num:.3f} meV")
print(f"  formula: 1/V only {1000*err_lead:.3f}, with 1/L^5 "
      f"{1000*err_formula:.3f} meV")
for label, value in mixed_error.items():
    print(f"sc 5 with fcc 14, length {label}: error {value:.4f} eV")
print(f"mixed four-cell sets {total}, with r^2 >= 0.999: {len(straight)}")
errors = [item[0] for item in straight]
print(f"their intercept errors: {min(errors):.4f} to {max(errors):.4f} eV")
print("worst straight set:")
for c, k in zip(worst[4], worst[5]):
    print(f"  {c[0]} {c[1]} {('Gamma', 'mesh')[k]}: L {L[c]:.3f} A, "
          f"energy {energy[c][k]:.4f} eV")
print(f"  r^2 {worst[2]:.5f}, largest residual {1000*worst[3]:.2f} meV")
print(f"  slope {worst[1]:.4f} eV A, intercept error {worst[0]:.4f} eV")
for s in SHAPES:
    print(f"{s} family, mesh: raw 1/L error {1000*naive[s][0]:.2f} meV "
          f"(r^2 {naive[s][2]:.5f})")
    print(f"  1/L removed: 1/V fit {1000*one_power[s]:.2f}, "
          f"1/V and 1/L^5 fit {1000*cured[s]:.2f} meV")
print("all good")
```

Running it gives:

```
host spacing 3.0 A, charge +2 e, dielectric constant 10.0
Gaussian width 1.2 A, Q = 8.640 e A^2
springs k1 2.0, k2 0.5 eV/A^2; force 1.5 eV/A; P 9.0 eV
C11 1.0000, C12 0.1667, C44 0.1667 eV/A^3
hopping 1.0 eV, site potential -6.0 eV, mass 0.423 m_e
sc: xi 2.83730 (L), 2.83730 (nearest image)
sc: slope -8.1712 eV A, h 3.1323 A^3/eV, P^2h/2 126.86 eV A^3
sc: lattice fit 1/V 126.90 eV A^3, 1/L^5 15569 eV A^5
bcc: xi 2.88846 (L), 3.15167 (nearest image)
bcc: slope -8.3186 eV A, h 1.7425 A^3/eV, P^2h/2 70.57 eV A^3
bcc: lattice fit 1/V 70.58 eV A^3, 1/L^5 4607 eV A^5
fcc: xi 2.88828 (L), 3.24199 (nearest image)
fcc: slope -8.3180 eV A, h 1.4392 A^3/eV, P^2h/2 58.29 eV A^3
fcc: lattice fit 1/V 58.29 eV A^3, 1/L^5 3625 eV A^5
charge 1/V coefficient 52.11 eV A^3
isolated level -7.10392 eV, band edge -6.0 eV
decay kappa*a: formula 1.0075, from levels 1.0136
band carrier shift: edge 4 0.4567, edge 8 0.1153 eV; power 1.986
cell: L (A); charge, elastic, level Gamma, level mesh (eV)
sc 5: 15.000; -0.5293, 0.0647, -2.1e-02, 1.6e-04
sc 6: 18.000; -0.4450, 0.0333, -6.1e-03, 1.7e-05
sc 7: 21.000; -0.3835, 0.0190, -1.8e-03, 1.9e-06
sc 8: 24.000; -0.3367, 0.0118, -5.7e-04, 2.2e-07
sc 9: 27.000; -0.3000, 0.0079, -1.8e-04, 2.7e-08
bcc 8: 19.049; -0.4292, 0.0128, -2.2e-03, 1.6e-06
bcc 10: 23.811; -0.3455, 0.0060, -2.7e-04, 3.4e-08
bcc 12: 28.573; -0.2889, 0.0033, -3.7e-05, 7.6e-10
bcc 14: 33.335; -0.2481, 0.0020, -5.0e-06, 1.8e-11
fcc 8: 15.119; -0.5351, 0.0239, -1.3e-02, 4.2e-05
fcc 10: 18.899; -0.4324, 0.0109, -2.4e-03, 1.9e-06
fcc 12: 22.679; -0.3623, 0.0058, -4.6e-04, 8.5e-08
fcc 14: 26.458; -0.3116, 0.0035, -9.1e-05, 4.0e-09
sc 12 and 16, charge + elastic: intercept error -5.671 meV
  formula: 1/V only -5.035, with 1/L^5 -5.563 meV
sc 5 with fcc 14, length V^(1/3): error -0.0128 eV
sc 5 with fcc 14, length nearest image: error -0.0793 eV
mixed four-cell sets 8882, with r^2 >= 0.999: 1129
their intercept errors: -0.0818 to 0.0112 eV
worst straight set:
  sc 5 Gamma: L 15.000 A, energy -0.4855 eV
  sc 6 Gamma: L 18.000 A, energy -0.4178 eV
  bcc 10 mesh: L 23.811 A, energy -0.3395 eV
  fcc 14 Gamma: L 26.458 A, energy -0.3082 eV
  r^2 0.99906, largest residual 3.29 meV
  slope -6.0587 eV A, intercept error -0.0818 eV
sc family, mesh: raw 1/L error -82.35 meV (r^2 0.99317)
  1/L removed: 1/V fit -5.26, 1/V and 1/L^5 fit -0.84 meV
bcc family, mesh: raw 1/L error -20.46 meV (r^2 0.99970)
  1/L removed: 1/V fit -0.60, 1/V and 1/L^5 fit 0.04 meV
fcc family, mesh: raw 1/L error -40.09 meV (r^2 0.99916)
  1/L removed: 1/V fit -1.58, 1/V and 1/L^5 fit -0.06 meV
all good
```
